# Faraday and Kerr Rotation from a Quantized Hall Film, part 2

A thin magnetic topological film turns the polarization of transmitted light by the Faraday angle $\theta_F$ and that of reflected light by the Kerr angle $\theta_K$. The problem is how these angles depend on the fine-structure constant $\alpha$ and on what lies behind the film.

Light travels along $+z$, at normal incidence unless stated otherwise. Fields vary as $e^{-i\omega t}$, in SI units, with $k_0=\omega/c$. The film has thickness $\ell$ and relative permittivity $\varepsilon$. The magnetic field $\mathbf H$ is replaced by $\mathbf G=-Z_0\,\hat{\mathbf z}\times\mathbf H$, with $Z_0=\mu_0c$. For current density $\mathbf j$,

$$\partial_z\mathbf E=ik_0\mathbf G,\qquad \partial_z\mathbf G=ik_0\varepsilon\mathbf E-Z_0\mathbf j. \tag{1}$$

A forward wave has $\mathbf G=Y\mathbf E$, where $Y$ is the relative admittance. At a thin film with incident, reflected and transmitted fields $\mathbf E_i,\mathbf E_r,\mathbf E_t$,

$$\mathbf E_i+\mathbf E_r=\mathbf E_t,\qquad \mathbf E_i-\mathbf E_r=(Y+S)\mathbf E_t. \tag{3}$$

The matrix $S$ describes the Hall current, with $s=Z_0\sigma_{xy}=2\alpha\nu$ and $\sigma_{xy}=\nu e^2/h$.

Each surface has Dirac electrons of velocity $v$, wave vector $(k_x,k_y)$ and spin matrices $\boldsymbol\sigma$. The magnetic exchange energy $m$ opens a gap $2m$. With band energies $\pm\mathcal E$ and the lower band full, one surface gives

$$\sigma_{xy}(\omega)=\frac{me^2}{\pi\hbar}\int_m^\infty\frac{d\mathcal E}{4\mathcal E^2-\hbar^2\omega^2}
=\frac{e^2}{h}\,\frac{m}{\hbar\omega}\,\operatorname{artanh}\frac{\hbar\omega}{2m}. \tag{2}$$

Its static value is $e^2/2h$, so two surfaces magnetized alike give $\nu=1$. Equivalently, the Hall currents arise at two walls where an axion angle changes by $\pi$.

In a free-standing film, dielectric reflection competes with the weak Hall reflection:

$$r_x\simeq i\delta,\qquad \delta=\frac{k_0\ell(\varepsilon-1)}2 . \tag{6}$$

The major axis of the reflected ellipse turns from near $y$ to near $x$ when $\delta$ passes $\alpha$. The example has $\ell=8$ nm, $\varepsilon=100$, a frequency of 0.3 THz and an assumed longitudinal conductance $\sigma_{xx}=0.05\,e^2/h$. The full layer calculation, with $\varepsilon$ as the whole reactive response, then gives a free-standing Kerr angle of −86.34°.

## The substrate and its elimination

The symbols from the first half are these. Light polarized along $x$ arrives from vacuum; $\mathbf E_t$ and $\mathbf E_r$ are the transmitted and reflected fields at the film, with components $t_x,t_y,r_x,r_y$ for unit incident amplitude. Angles run from $x$ towards $y$ in fixed axes. The medium behind the film has admittance $Y$, equal to its index if nonmagnetic. The film has Hall conductance $\nu e^2/h$, and $S$ is the matrix with $S\mathbf E=s(E_y,-E_x)$ and $s=2\alpha\nu$. The boundary conditions are $\mathbf E_i+\mathbf E_r=\mathbf E_t$ and $\mathbf E_i-\mathbf E_r=(Y+S)\mathbf E_t$. A free-standing film with $\nu=1$ has $\tan\theta_F=\alpha$ and $\tan\theta_K=-1/\alpha$.

Adding the boundary conditions gives

$$2\mathbf E_i=(1+Y+S)\mathbf E_t. \tag{8}$$

Its components are $2=(1+Y)t_x+st_y$ and $0=(1+Y)t_y-st_x$. Solving them,

$$t_x=\frac{2(1+Y)}{(1+Y)^2+s^2},\qquad t_y=\frac{2s}{(1+Y)^2+s^2}.$$

Continuity gives $r_y=t_y$ and $r_x=t_x-1$. The numerator of $r_x$ is $2(1+Y)-(1+Y)^2-s^2=1-Y^2-s^2$, so for real $Y$

$$\tan\theta_F=\frac{s}{1+Y},\qquad
\tan\theta_K=\frac{2s}{1-Y^2-s^2}. \tag{9}$$

For a substrate of index 3.5 and $\nu=1$, these give $\theta_F=3.243$ mrad and $\theta_K=-2.595$ mrad. The near-90° Kerr rotation has gone because the substrate reflects a large $x$ field. Each angle now depends on the substrate.

The dependence can be removed without knowing $Y$. For two transverse vectors let $\mathbf a\wedge\mathbf b=a_xb_y-a_yb_x$. Take this product of (8) with $\mathbf E_t$. The isotropic term disappears because $\mathbf E_t\wedge\mathbf E_t=0$. The left side is $2t_y$, and the Hall term gives

$$2t_y=s\,(t_y,-t_x)\wedge(t_x,t_y)=s(t_y^2+t_x^2). \tag{10}$$

The measured angles supply the same quantity. Since $r_y=t_y$ and $r_x=t_x-1$,

$$\cot\theta_F-\cot\theta_K=\frac{t_x-(t_x-1)}{t_y}=\frac1{t_y},\qquad
1+\cot^2\theta_F=\frac{t_x^2+t_y^2}{t_y^2}.$$

Dividing and using (10),

$$\boxed{\frac{\cot\theta_F-\cot\theta_K}{1+\cot^2\theta_F}=\alpha\nu.} \tag{11}$$

If the Kerr angle is read by an observer facing the reflected beam, its sign is reversed and the numerator becomes a sum. The argument also removes an isotropic longitudinal sheet conductance, which merely adds to $Y$. It does not remove an anisotropic conductance or a birefringent substrate, because their currents need not be parallel to $\mathbf E_t$.

For the substrate of index 3.5, $\cot\theta_F=308.331$ and $\cot\theta_K=-385.421$. Thus

$$\frac{308.331+385.421}{1+(308.331)^2}=0.00729735=\alpha$$

to the digits shown. A free-standing film gives the same value: there $\cot\theta_F=1/\alpha$ and $\cot\theta_K=-\alpha$, so the left side of (11) is $(1/\alpha+\alpha)/(1+1/\alpha^2)=\alpha$.

When both angles are small, $\cot\theta\simeq1/\theta$ and the 1 in the denominator can be neglected. Then

$$\alpha\nu\simeq A=\theta_F-\frac{\theta_F^2}{\theta_K}=\theta_F\left(1-\frac{\theta_F}{\theta_K}\right). \tag{12}$$

In the example it gives 0.007297399, high by about 6 parts per million. Equation (12) also shows how measurement errors enter. To leading order (9) gives $\theta_F/\theta_K=-(Y-1)/2$, so $A=\theta_F(1+Y)/2$. Differentiation gives the relative weights

$$\frac{\theta_F}{A}\frac{\partial A}{\partial\theta_F}
=\frac{1-2\theta_F/\theta_K}{1-\theta_F/\theta_K}=\frac{2Y}{1+Y},\qquad
\frac{\theta_K}{A}\frac{\partial A}{\partial\theta_K}
=\frac{\theta_F/\theta_K}{1-\theta_F/\theta_K}=-\frac{Y-1}{Y+1}.$$

For $Y=3.5$ the weights are 1.556 and −0.556. Independent errors of 1% in the two angles therefore give an error of $\sqrt{1.556^2+0.556^2}\,\%\simeq1.7\%$ in the result. The weights add to one, so a common calibration factor in both angles passes unchanged into $A$.

Real films have thickness. For a uniform layer of admittance $Y_f$ and optical phase $\phi$, the solution of the source-free Maxwell equations is

$$\begin{aligned}
\mathbf E(0)&=\mathbf E(\ell)\cos\phi-\frac{i}{Y_f}\mathbf G(\ell)\sin\phi,\\
\mathbf G(0)&=\mathbf G(\ell)\cos\phi-iY_f\mathbf E(\ell)\sin\phi .
\end{aligned} \tag{13}$$

For a nonmagnetic layer $Y_f=n_f$ and $\phi=k_0n_f\ell$. At $\phi=N\pi$, with $N$ an integer, both fields are multiplied by the same sign. The surfaces then feel the same field up to that sign, and their Hall terms add as in one sheet. Equation (11) holds again, but it reveals their sum and not the two separate halves. At $\phi=\pi/2$, by contrast, the electric field at one face is set by the magnetic field at the other, and the division of the Hall conductance between the surfaces matters.

The condition can be found from the reflectivity of a transparent film. Ignore the small Hall terms and set the field at the exit face to one. The incident amplitude is $(E+G)/2$ at the front face, so the transmitted power fraction is

$$T=\frac{4Y}{(1+Y)^2\cos^2\phi+(Y_f+Y/Y_f)^2\sin^2\phi}.$$

A phase $N\pi$ gives the largest $T$, hence a reflectivity minimum, when $Y_f+Y/Y_f>1+Y$. Multiplication by $Y_f$ turns this into $(Y_f-1)(Y_f-Y)>0$. For $Y_f>1$ the film must have a larger admittance than the substrate. Otherwise, if $1<Y_f<Y$, the same phase marks a maximum. With $\varepsilon=100$ at 0.3 THz, the first half-wave thickness is 50 µm. The 8 nm film belongs instead to the thin limit.

The back face of the substrate can return light to the film. If the substrate is an isotropic slab, its whole effect is to replace $Y$ by a complex load $Y_{\rm eff}=G/E$ at its front face. The slab multiplies both transmitted components by one factor, so their ratio is preserved. The derivation of (11) used no complex conjugation. It therefore remains true if each tangent is replaced by the complex field ratio $E_y/E_x$. It need not remain true for the azimuths of the ellipses alone.

For a slab 0.5 mm thick with index 3.5, the azimuths nevertheless give $1.0006\,\alpha$. The reason is its phase: $\phi=11.003$ rad is close to $7\pi/2=10.996$ rad. At an odd multiple of $\pi/2$, equation (13) with vacuum behind the slab gives the real load $Y_{\rm eff}=Y_f^2$. The small error belongs to this combination of index, thickness and frequency. A change of 1% in the index or the thickness raises the result to between about $1.12\,\alpha$ and $1.17\,\alpha$, and a slab 0.47 mm thick gives the wrong sign. At a multiple of $\pi$ the load is also real, $Y_{\rm eff}=1$. At other phases one generally needs the complex ratios, or a pulse measurement that separates the first passage from the echoes.

A focused beam contains oblique waves. A beam radius of 2 mm at 0.3 THz gives a half-angle $\lambda/(\pi w)=0.159$ rad, where $w$ is the radius. Let $c_1$ and $c_2$ be the cosines of the propagation angles in vacuum and substrate. For a wave polarized in the plane of incidence, the tangential admittances are $1/c_1$ and $n/c_2$; for the perpendicular polarization they are $c_1$ and $nc_2$. Write $P=1/c_1+n/c_2$ and $Q=c_1+nc_2$. A unit incident field in the plane of incidence gives

$$PE_x+sE_y=2,\qquad -sE_x+QE_y=0 .$$

The full transmitted in-plane amplitude is $E_x/c_2$, so $\cot\theta_F=Q/(sc_2)$. At $n=1$ this gives $\tan\theta_F=s/2$ at any such angle: the free-standing Faraday result does not depend on incidence angle. In reflection the in-plane amplitude is $E_x/c_1-1$ and the perpendicular one is $E_y$. With $E_x=2Q/(PQ+s^2)$ and $E_y=2s/(PQ+s^2)$, neglecting $s^2$ beside numbers of order one,

$$\cot\theta_K\simeq\frac{Q}{2s}\left(\frac1{c_1}-\frac n{c_2}\right).$$

Insert both cotangents in (11), again to leading order in $s$:

$$\frac{\cot\theta_F-\cot\theta_K}{1+\cot^2\theta_F}
\simeq\frac s2\,\frac{2c_2-c_2^2/c_1+nc_2}{c_1+nc_2}
=\frac s2\left[1-\frac{(c_1-c_2)^2}{c_1(c_1+nc_2)}\right].$$

Since $c_1-c_2$ is quadratic in a small incidence angle, the error is of fourth order for this polarization, and likewise for the perpendicular one. At 0.159 rad the relative shift is about $-3\times10^{-5}$. Full vector matching for both incident polarizations gives a mean of $-3.03\times10^{-5}$. This concerns plane waves polarized purely in or across the plane of incidence. A wave polarized at an angle to that plane, as most waves in a focused beam are, is also turned by the difference between the two ordinary Fresnel coefficients, which is of second order. At 45° the transmitted polarization turns by $(n-1)(c_1-c_2)/[(n+1)(c_1+c_2)]$, about 3.2 mrad in size at 0.159 rad. This is as large as $\theta_F$ itself, so (11) fails for such a single wave. The extra rotation has opposite signs at $\pm45^\circ$. If the amplitudes are averaged over all directions of the plane of incidence, the transmitted components stand in the ratio $s:(1+n)$ and the reflected ones in the ratio $2s:(1-n^2-s^2)$ at every incidence angle, which is (9) again. The cancellation therefore needs a beam and a detector that are symmetric about the normal; an asymmetric or misaligned arrangement leaves a second-order error.

The remaining question is whether the electronic state has $\nu=1$. In a thin film the surface states overlap. Represent the surfaces by $\tau_z=\pm1$ and their coupling by $\Delta\tau_x$:

$$H=\hbar v\tau_z(k_x\sigma_y-k_y\sigma_x)+\Delta\tau_x-m\sigma_z .$$

Apply $\sigma_z$ to the spin basis of the second surface. This reverses its $\sigma_x$ and $\sigma_y$, removes $\tau_z$ from the velocity term, and changes $\tau_x$ into $\tau_x\sigma_z$. The last two terms become $-(m-\Delta\tau_x)\sigma_z$. There are thus two independent Dirac masses, $m+\Delta$ and $m-\Delta$. Their static Hall conductances add to $e^2/h$ for $m>|\Delta|$ and cancel for $0<m<|\Delta|$.

A simple estimate of $\Delta$ uses a one-dimensional Dirac equation across the film, with bulk half-gap $M$ and hard walls:

$$(-M\sigma_z-i\hbar v\sigma_y\partial_z)\begin{pmatrix}a\\b\end{pmatrix}=E\begin{pmatrix}a\\b\end{pmatrix}.$$

With $f=a+b$ and $g=a-b$, the two rows combine to

$$\hbar vf'=-Mf-Eg,\qquad \hbar vg'=Ef+Mg .$$

Outside, the mass has the opposite sign and is taken to infinity; decay there requires $g(0)=0$ and $f(\ell)=0$. Eliminating $g$ gives $f''=\kappa^2f$, with $(\hbar v\kappa)^2=M^2-E^2$ and $f'(0)=-Mf(0)/\hbar v$. The condition at the other wall is $\tanh\kappa\ell=\hbar v\kappa/M$. For a thick film $\tanh\kappa\ell\simeq1-2e^{-2\kappa\ell}$, hence

$$\Delta=|E|\simeq2Me^{-M\ell/\hbar v}.$$

With $M=150$ meV, $\hbar v=300$ meV nm and $\ell=8$ nm, this is $300e^{-4}\simeq5.5$ meV. It is below the assumed $m=15$ meV, so $\nu=1$ within this simple model. The smaller surface gap is $2(m-\Delta)=19.0$ meV.

The photon energy is 1.24 meV. Summing the finite-frequency Dirac formula (2) over the two masses raises the Hall conductance by $8.7\times10^{-4}e^2/h$. At 50 mK the clean thermal activation factor is $\exp[-(m-\Delta)/k_BT]\approx e^{-2200}$, which is negligible.

These parameters are illustrative, loosely modelled on a magnetically doped (Bi,Sb)₂Te₃ film on InP; the free-standing version is an idealized comparison. Two of them need care. The value of $\hbar v$ is typical of motion in the plane of the film, whereas $\Delta$ depends on motion across the layers, where the velocity is smaller and terms quadratic in the wave number matter. The real $\Delta$ can therefore differ greatly from 5.5 meV, and for a real film $\nu=1$ should be taken from a measured Hall plateau. The permittivity at 0.3 THz includes the response of the lattice and may be well above 100. With the other values of the layer calculation unchanged, the free-standing Kerr angle would be −85.3° for $\varepsilon=170$ and about −46° for $\varepsilon=290$, where $\delta$ nearly equals $\alpha$. In real films of this family, disorder and uneven magnetization can reduce the activation scale to roughly 1 K, far below the clean gap used here. The photon energy corresponds to 14.4 K, so a small direct-current $\sigma_{xx}$ does not guarantee a small value at 0.3 THz. The assumed $0.05e^2/h$ must be read as the optical value. By itself it moves the free-standing Kerr angle by about 2.9°. On the substrate, the film's thickness, permittivity and this conductance together change the combination by $1.8\times10^{-6}$ relative to $\alpha$, at fixed $\nu=1$ and $\varepsilon=100$; for $\varepsilon=290$ the change is $1.8\times10^{-5}$. If disorder also changes $\sigma_{xy}$, the combination follows that change, since the Hall conductance is what it measures. Should $\sigma_{xy}$ become complex at this frequency, the small azimuths on the substrate give its real part. The numerical output lists the values for this case.

## Computed results

```
alpha: 0.007297353
1/alpha: 137.035999
film thickness: 8 nm
film relative permittivity: 100
frequency: 0.3 THz
vacuum wavelength: 0.99931 mm
temperature: 50 mK
magnetic half-gap m: 15 meV
bulk half-gap: 150 meV
hbar v: 300 meV nm
substrate index: 3.5
residual sigma_xx: 0.05 e^2/h
free ideal Faraday: 7.297223 mrad
free ideal Faraday: 0.418100 deg
free Faraday from axion walls: 7.297223 mrad
free ideal Kerr: -89.581900 deg
free ideal reflected power: 5.3249e-05
free Kerr with sigma_xx only: -86.72 deg
film phase k0*l: 5.0300e-05
dielectric reflection amplitude: 2.4899e-03
dielectric amplitude / alpha: 0.3412
thickness where major axis turns: 23.45 nm
free real Faraday: 7.29452 mrad
free real Kerr: -86.344 deg
free real Kerr axis ratio: 0.3402
substrate ideal Faraday: 3.243256 mrad
substrate ideal Kerr: -2.594559 mrad
cot Faraday: 308.3310
cot Kerr: -385.4210
ideal combination: 0.007297353
small-angle combination: 0.007297399
error weight of Faraday angle: 1.5556
error weight of Kerr angle: -0.5556
substrate real Faraday: 3.242727 mrad
substrate real Kerr: -2.593364 mrad
real combination/alpha - 1: 1.84e-06
substrate slab thickness: 0.5 mm
echoes, complex combination/alpha: 1.000000
echoes, azimuth combination/alpha: 1.0006
half-wave film thickness: 49.965 um
surface hybridization: 5.508 meV
smallest surface gap 2(m-hybridization): 18.985 meV
photon energy: 1.2407 meV
photon energy / k_B: 14.40 K
dynamic Hall conductance - 1: 8.663e-04 e^2/h
thermal activation exponent: 2203.1
beam radius: 2 mm
beam divergence half-angle: 0.1590 rad
oblique p combination/alpha - 1: -0.0000
oblique s combination/alpha - 1: -0.0000
mean of oblique p and s shifts: -3.03e-05
```
